\section*{Why does the Hartree--Fock spin-density wave need a finite $U$ on a six-site Hubbard ring but not on an eight-site ring?}

I am working with the Hubbard ring
\begin{equation}\label{eq:H}
\hat H=-t\sum_{j=0}^{N-1}\sum_{\sigma}\left(c^\dagger_{j\sigma}c_{j+1,\sigma}+c^\dagger_{j+1,\sigma}c_{j\sigma}\right)+U\sum_{j=0}^{N-1}\hat n_{j\uparrow}\hat n_{j\downarrow},
\end{equation}
where $c^\dagger_{j\sigma}$ creates an electron of spin $\sigma$ on site $j$ and $\hat n_{j\sigma}=c^\dagger_{j\sigma}c_{j\sigma}$. There is one electron per site, and I want the Hartree--Fock solution whose spin density alternates from site to site. How do I derive the equation for its amplitude? How does the threshold in $U$ depend on $N$, and what happens in the infinite chain at weak and strong coupling? What are the numbers for $N=8$?

\section*{Answer}

The threshold is decided by whether the hopping term has levels at zero energy. A ring with $N=4n$ sites ($n$ a positive integer) has two such levels per spin, and they make the sum in the gap equation diverge at small amplitude. A ring with $N=4n+2$ has none, so its sum stays finite.

\subsection*{Premises}

\begin{itemize}
\item The parameters satisfy $t>0$ and $U>0$. The number of sites is even, $N\ge4$, and the boundary condition is periodic, $c_{N\sigma}=c_{0\sigma}$.
\item The temperature is zero, and there are $N/2$ electrons of each spin. In formulas $\sigma=+1$ means up and $\sigma=-1$ means down.
\item The state is one Slater determinant of orbitals with definite spin along $z$. The spatial orbitals may differ for the two spins (unrestricted Hartree--Fock).
\item The charge density is uniform and the spin density alternates:
\end{itemize}
\begin{equation}\label{eq:ansatz}
\langle\hat n_{j\sigma}\rangle=\tfrac12+\sigma(-1)^j m .
\end{equation}
Thus $m$ is the staggered value of $\tfrac12\langle\hat n_{j\uparrow}-\hat n_{j\downarrow}\rangle$, the spin per site in units of $\hbar$. A shift by one site reverses its sign, so we may take $0\le m\le\tfrac12$. The results below are statements about this class of determinants.

\subsection*{1. The Fock operator}

The determinant factorises into an up-spin and a down-spin part, so $\langle\hat n_{j\uparrow}\hat n_{j\downarrow}\rangle=\langle\hat n_{j\uparrow}\rangle\langle\hat n_{j\downarrow}\rangle$. Let $T$ be the one-electron hopping matrix, with elements $-t$ between neighbours, and let $\phi_{a\sigma}$ be the occupied orbitals. The total energy is
\begin{equation}\label{eq:Wgen}
W=\sum_{a,\sigma}\langle\phi_{a\sigma}|T|\phi_{a\sigma}\rangle+U\sum_j\langle\hat n_{j\uparrow}\rangle\langle\hat n_{j\downarrow}\rangle,
\qquad
\langle\hat n_{j\sigma}\rangle=\sum_a|\phi_{a\sigma}(j)|^2 .
\end{equation}
Varying $\phi^*_{a\sigma}(j)$ under the constraint of orthonormality shows that an electron of spin $\sigma$ moves in the potential $U\langle\hat n_{j,-\sigma}\rangle$. With \eqref{eq:ansatz}, its Fock operator is
\begin{equation}\label{eq:F}
F_\sigma=T+\frac U2-\sigma\Delta\sum_j(-1)^j|j\rangle\langle j|,
\qquad \Delta\equiv Um .
\end{equation}
We occupy the $N/2$ lowest eigenvectors of each $F_\sigma$ and require that they reproduce \eqref{eq:ansatz}.

\subsection*{2. Diagonalisation}

The plane waves $\langle j|k\rangle=e^{ikj}/\sqrt N$, with $k=2\pi l/N$ and integer $l$ taken modulo $N$, are eigenvectors of $T$ with eigenvalues
\begin{equation}
\varepsilon_k=-2t\cos k .
\end{equation}
Since $(-1)^j=e^{i\pi j}$, the alternating potential turns $|k\rangle$ into $|k+\pi\rangle$, which is an allowed wave because $N$ is even. Also $\varepsilon_{k+\pi}=-\varepsilon_k$. The $N$ waves therefore fall into $N/2$ pairs, labelled by the reduced zone $-\pi/2<k\le\pi/2$. In the basis $|k\rangle,|k+\pi\rangle$,
\begin{equation}
F_\sigma=\frac U2+h_{k\sigma},
\qquad
h_{k\sigma}=\begin{pmatrix}\varepsilon_k&-\sigma\Delta\\-\sigma\Delta&-\varepsilon_k\end{pmatrix}.
\end{equation}
The matrix $h_{k\sigma}$ is traceless, and its square is $\varepsilon_k^2+\Delta^2$ times the unit matrix. The orbital energies are therefore
\begin{equation}\label{eq:levels}
\frac U2\pm E_k,\qquad E_k=\sqrt{\varepsilon_k^2+\Delta^2}.
\end{equation}
For $\Delta>0$ each block has one level below $U/2$ and one above, so the occupied orbitals are the lower eigenvectors of the $N/2$ blocks. The projector on the lower eigenvector is
\begin{equation}\label{eq:P}
P_{k\sigma}=\frac12\left(1-\frac{h_{k\sigma}}{E_k}\right)
=\frac12\begin{pmatrix}1-\varepsilon_k/E_k&\sigma\Delta/E_k\\ \sigma\Delta/E_k&1+\varepsilon_k/E_k\end{pmatrix}.
\end{equation}

\subsection*{3. Self-consistency}

Using $|\langle j|k\rangle|^2=1/N$ and $\langle j|k\rangle\langle k+\pi|j\rangle=(-1)^j/N$, one occupied orbital contributes the density
\begin{equation}
\langle j|P_{k\sigma}|j\rangle=\frac1N\left[1+\sigma(-1)^j\frac{\Delta}{E_k}\right].
\end{equation}
The sum over the reduced zone has the form \eqref{eq:ansatz}, so the assumed pattern reproduces itself. Because $E_{k+\pi}=E_k$, a sum of $1/E_k$ over the reduced zone is half the sum over all $N$ wave numbers. From here on $\sum_k$ runs over all $N$ of them, and the amplitude produced by the orbitals is
\begin{equation}\label{eq:m}
m(\Delta)=\Delta\,G(\Delta),\qquad G(\Delta)\equiv\frac1{2N}\sum_k\frac1{E_k}.
\end{equation}
Setting $m(\Delta)=\Delta/U$ and dividing by $\Delta>0$ gives the gap equation:
\begin{equation}\label{eq:gap}
\boxed{\;\frac1U=\frac1{2N}\sum_k\frac1{\sqrt{\varepsilon_k^2+\Delta^2}}\;}
\end{equation}
Each term of $G$ is continuous, decreases strictly with $\Delta$ and tends to zero as $\Delta\to\infty$. Hence \eqref{eq:gap} has one positive root when $U>U_c$ and none when $U\le U_c$, where
\begin{equation}\label{eq:Uc}
\frac1{U_c}=\lim_{\Delta\to0^+}G(\Delta).
\end{equation}

\subsection*{4. The root lowers the energy}

Treat $\Delta$ in \eqref{eq:P} as a free variational parameter. The hopping energy of one occupied orbital is the trace of $P_{k\sigma}\,\mathrm{diag}(\varepsilon_k,-\varepsilon_k)$, which is $-\varepsilon_k^2/E_k$. Summing over the reduced zone and both spins, \eqref{eq:Wgen} becomes
\begin{equation}\label{eq:W}
W(\Delta)=-\sum_k\frac{\varepsilon_k^2}{E_k}+NU\left[\frac14-m(\Delta)^2\right].
\end{equation}
From \eqref{eq:m}, $m'(\Delta)=(2N)^{-1}\sum_k\varepsilon_k^2/E_k^3>0$. The derivative of the first term of \eqref{eq:W} is $\Delta\sum_k\varepsilon_k^2/E_k^3=2N\Delta\,m'$, so
\begin{equation}
\frac{dW}{d\Delta}=2N\Delta\,m'(\Delta)\,\bigl[1-U\,G(\Delta)\bigr].
\end{equation}
For $U>U_c$ this is negative below the root and positive above it. The root is therefore the minimum of $W(\Delta)$.

Now compare with a restricted determinant, in which both spins occupy the same orbitals. Its hopping energy is at least twice the sum of the $N/2$ lowest levels, which is $-\sum_k|\varepsilon_k|$. Its site occupations $\nu_j$ per spin add up to $N/2$, so the Cauchy--Schwarz inequality gives $U\sum_j\nu_j^2\ge NU/4$. Filling the plane waves of the reduced zone twice attains both bounds, and the lowest restricted energy is
\begin{equation}\label{eq:WR}
W_R=-\sum_k|\varepsilon_k|+\frac{NU}4 .
\end{equation}
Equation \eqref{eq:W} gives $W(0^+)=W_R-NU\,m(0^+)^2\le W_R$. The energy at the root lies below $W(0^+)$, and hence below that of every restricted determinant.

\subsection*{5. Rings with $N=4n+2$}

A zero of $\varepsilon_k$ requires $k=\pm\pi/2$, that is $l=\pm N/4$. For $N=4n+2$ this is not an integer, so the limit in \eqref{eq:Uc} is finite and
\begin{equation}
U_c=\frac{2N}{\sum_k|\varepsilon_k|^{-1}}>0 .
\end{equation}
For $N=6$ the levels are $\pm2t$ (once each) and $\pm t$ (twice each). Then $\sum_k|\varepsilon_k|^{-1}=1/t+4/t=5/t$, and
\begin{equation}
U_c=\frac{12}{5}\,t\qquad(N=6).
\end{equation}
Define the gap as the distance between the highest occupied and the lowest empty orbital energy, which by \eqref{eq:levels} is $2\min_kE_k$. The allowed wave numbers nearest to $\pi/2$ are $\pi/2\pm\pi/N$, so these rings have the gap $2\sqrt{\Delta^2+4t^2\sin^2(\pi/N)}$.

\subsection*{6. Rings with $N=4n$}

Now $k=\pm\pi/2$ are allowed. Both have $E_k=\Delta$, so the gap is $2\Delta$. Separating their two terms gives
\begin{equation}
G(\Delta)=\frac1{N\Delta}+\tilde G(\Delta),
\qquad
\tilde G(\Delta)=\frac1{2N}\sum_{k\ne\pm\pi/2}\frac1{E_k}.
\end{equation}
The first term diverges as $\Delta\to0^+$, and therefore
\begin{equation}
U_c=0\qquad(N=4n).
\end{equation}
The gap equation can be rearranged to $\Delta=U/\bigl(N[1-U\tilde G(\Delta)]\bigr)$. With the finite constant $S=\tilde G(0)$ we have $0<\tilde G(\Delta)<S$, so for $US<1$
\begin{equation}\label{eq:bounds}
\frac UN<\Delta<\frac{U}{N(1-US)} .
\end{equation}
As $U\to0^+$ at fixed $N$, the ratio of the two bounds tends to one. Thus $\Delta\simeq U/N$, and $m$ tends to the nonzero value $1/N$.

This moment comes from the block $k=\pi/2$, where $h_{k\sigma}$ has no diagonal part. Its lower eigenvector is $(|\pi/2\rangle+\sigma|{-\pi/2}\rangle)/\sqrt2$ for every $\Delta>0$. The up-spin orbital is proportional to $\cos(\pi j/2)$ and lives on the even sites, while the down-spin orbital is proportional to $\sin(\pi j/2)$ and lives on the odd sites. These two electrons avoid each other at no cost in hopping energy, which gives $W(0^+)=W_R-U/N$.

\subsection*{7. The infinite chain at weak coupling}

Let $N\to\infty$ at fixed $\Delta>0$. For both families of rings $G$ is a Riemann sum of the same continuous function, and the gap tends to $2\Delta$. The four quarters of the zone contribute equally, and $\cos^2k=1-\sin^2k$ gives
\begin{equation}\label{eq:chain}
\frac1U=\frac1\pi\int_0^{\pi/2}\frac{dk}{\sqrt{4t^2\cos^2k+\Delta^2}}
=\frac{K(\mu)}{\pi\sqrt{4t^2+\Delta^2}},
\qquad \mu=\frac{4t^2}{4t^2+\Delta^2}.
\end{equation}
Here $K(\mu)=\int_0^{\pi/2}(1-\mu\sin^2k)^{-1/2}\,dk$ is the complete elliptic integral of the first kind with parameter $\mu$. For $\mu\to1$ it obeys $K=\ln\bigl(4/\sqrt{1-\mu}\bigr)+o(1)$. Since $\sqrt{1-\mu}=\Delta/\sqrt{4t^2+\Delta^2}$, equation \eqref{eq:chain} becomes
\begin{equation}
\frac{2\pi t}{U}=\ln\frac{8t}{\Delta}+o(1)\qquad(\Delta/t\to0).
\end{equation}
The logarithm diverges, so the chain has $U_c=0$, and its root tends to zero with $U$. Exponentiating,
\begin{equation}
\Delta\simeq8t\,e^{-2\pi t/U}\qquad(U/t\to0),
\end{equation}
in the sense that the ratio of the two sides tends to one. This law takes $N\to\infty$ first, which removes the term $1/(N\Delta)$. The law $\Delta\simeq U/N$ takes $U\to0$ first.

\subsection*{8. Strong coupling}

For any of the rings, and for the chain, $0\le\varepsilon_k^2\le4t^2$ places $G$ between $1/(2\sqrt{4t^2+\Delta^2})$ and $1/(2\Delta)$. The root therefore satisfies $U^2/4-4t^2\le\Delta^2\le U^2/4$, so $\Delta/t$ grows without bound with $U/t$ and we may expand in $\varepsilon_k^2/\Delta^2$. The zone average of $\varepsilon_k^2=2t^2(1+\cos2k)$ is $2t^2$ for $N\ge4$, whence
\begin{equation}
\frac1U=\frac1{2\Delta}\left[1-\frac{t^2}{\Delta^2}+O\!\left(\frac{t^4}{\Delta^4}\right)\right].
\end{equation}
Inserting the leading value $\Delta=U/2$ in the correction gives
\begin{equation}
2\Delta=U-\frac{4t^2}{U}+O\!\left(\frac{t^4}{U^3}\right),
\qquad
m=\frac12-\frac{2t^2}{U^2}+O\!\left(\frac{t^4}{U^4}\right).
\end{equation}
The gap approaches $U$, and the state approaches one electron on each site with alternating spin.

\subsection*{9. Numbers for eight sites}

Take a model ring of eight semiconductor quantum dots with one orbital each, described by \eqref{eq:H} with the assumed parameters $t=1$ meV and $U=2$ meV. The hopping levels are $\pm2t$ (once each), $\pm\sqrt2\,t$ (twice each) and $0$ (twice). The gap equation \eqref{eq:gap} reads
\begin{equation}
\frac8U=\frac1\Delta+\frac2{\sqrt{2t^2+\Delta^2}}+\frac1{\sqrt{4t^2+\Delta^2}} .
\end{equation}
Here $S=(1+2\sqrt2)/(16t)$, so $US=0.4786$. This is below one, and \eqref{eq:bounds} places $\Delta$ between $0.250$ meV and $0.479$ meV. Solving numerically in that interval gives
\begin{equation}
\Delta=0.461\ \mathrm{meV},\qquad m=0.231,\qquad 2\Delta=0.922\ \mathrm{meV}.
\end{equation}
Each site holds $0.731$ electrons of one spin and $0.269$ of the other. The two electrons of the block $k=\pi/2$ contribute $1/8$ to $m$, which is $54$ percent of the total.

Equations \eqref{eq:W} and \eqref{eq:WR} give $W=-6.127$ meV and $W_R=-5.657$ meV. A six-site ring with the same $t$ has $U_c=2.4$ meV, above the assumed $U$, and so has no spin-density-wave root. At that same $U$ the eight-site model forms the wave and lowers its energy by $0.470$ meV relative to the best restricted determinant.